**AK13 exchange potential in an exponential density tail**

For a density with asymptotic decay rate $\alpha$ that varies in $d$ dimensions, the AK13 exchange potential tends to $(4-d)B_1\alpha/(8\pi)$ in Hartree atomic units. Here $B_1$ is the coefficient of $s\ln(1+s)$ in the enhancement factor, $s$ is the reduced density gradient, and $d=3$, 2, 1 stands for a finite system, a wire and a slab. The program obtains the potential from energy differences under a small local change of density, and asserts that it agrees with the closed tail formula and, after extrapolation in distance, with the limit. It also asserts agreement of the enhancement factor with libxc, the slow approach to the limit for a prescribed pure exponential density in a finite system, and the decay law of a bound orbital below a raised plateau. Two controls assert that PBE exchange gives a vanishing potential and that an enhancement factor linear in $s$ gives a $1/r$ tail. For $\alpha=1.6$ bohr$^{-1}$ the extrapolated limits are 0.11138, 0.22276 and 0.33415 hartree for $d=3$, 2 and 1, equal to the formula to the digits printed. In the atom-like example, with a level 9 eV below the plateau, the plateau is 3.08 eV. For a prescribed pure exponential density, the potential is still about 0.11 eV above it at 20 nm. The program doesn't let the decay rate follow the potential, which would make this excess smaller.

## Program and output

```python
"""AK13 exchange potential far outside a system with an exponential density tail.

Result under test (Hartree atomic units):
    v_x -> (4 - d) * B1 * alpha / (8 pi)
alpha : decay rate of the density, n ~ n0 * r**beta * exp(-alpha r)
d     : number of dimensions in which the density varies
        (3 finite system, 2 wire, 1 slab)
B1,B2 : AK13 coefficients in the enhancement factor F(s)
s     : reduced gradient |grad n| / (C n**(4/3)), C = 2 (3 pi^2)**(1/3)
The potential is found from its definition (energy change per density change)
and compared with the closed formulas.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from pyscf.dft import libxc

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e9      # nm
PI = np.pi
A = -0.75 * (3 / PI) ** (1 / 3)
C = 2 * (3 * PI**2) ** (1 / 3)
MU = 10 / 81
B1 = 3 * MU / 5 + 8 * PI / 15
B2 = MU - B1


def f_ak13(s):
    log_s = np.log1p(s)
    return 1 + B1 * s * log_s + B2 * s * np.log1p(log_s)


def f_pbe(s):
    kappa, mu = 0.804, 0.2195149727645171
    return 1 + kappa - kappa / (1 + mu * s**2 / kappa)


def minus_log_density(r, tail):
    alpha, beta, n0 = tail
    return alpha * r - beta * np.log(r) - np.log(n0)


def window(r0, alpha):
    """Narrow Gaussian region in which the density is changed."""
    width = 0.8 / alpha
    x = np.linspace(-8 * width, 8 * width, 4001)
    return x, r0 + x, np.exp(-x**2 / (2 * width**2)), width


def potential_by_definition(enhancement, r0, d, tail, eps=1e-4):
    """Window average of dE/dn from central differences of the energy."""
    alpha, beta, _ = tail
    x, r, bump, width = window(r0, alpha)
    big_l = minus_log_density(r, tail)
    rate = alpha - beta / r
    n_rel = np.exp(-(big_l - minus_log_density(r0, tail)))
    w = bump / n_rel                       # relative density change
    dw = w * (rate - x / width**2)

    def energy_density(e):
        h = 1 + e * w
        cube_root = np.exp(-big_l / 3) * h ** (1 / 3)
        s = (rate - e * dw / h) / (C * cube_root)
        return n_rel * h * A * cube_root * enhancement(s)

    change = (energy_density(eps) - energy_density(-eps)) / (2 * eps)
    shell = r ** (d - 1)
    return np.sum(shell * change) / np.sum(shell * bump)


def potential_formula(r, d, tail):
    """Closed AK13 potential of the tail; products arranged to avoid overflow."""
    alpha, beta, _ = tail
    q, dq = alpha - beta / r, beta / r**2
    s = q * np.exp(minus_log_density(r, tail) / 3) / C
    p, t = 1 / (1 + s), s / (1 + s)
    u = 1 + np.log1p(s)
    f1 = B1 * (u - 1 + t) + B2 * (np.log(u) + t / u)
    s_f2 = B1 * (t + t * p) + B2 * (t / u + t * p / u - t**2 / u**2)
    return A / C * (4 / 3 * q * (f_ak13(s) / s - f1)
                    + s_f2 * (q / 3 + dq / q) + (d - 1) * f1 / r)


def plateau(alpha, d=3):
    return (4 - d) * B1 * alpha / (8 * PI)


def decay_rate(depth_ev):
    return 2 * np.sqrt(2 * depth_ev / HARTREE)


# --- enhancement factor against the independent library implementation
n_test = np.array([0.5, 0.1, 0.01, 0.001])
s_test = np.array([0.3, 1.0, 5.0, 20.0])
rho = np.zeros((4, 4))
rho[0], rho[1] = n_test, s_test * C * n_test ** (4 / 3)
exc = libxc.eval_xc("GGA_X_AK13", rho, spin=0, deriv=1)[0]
err_lib = np.max(np.abs(exc / (A * n_test ** (1 / 3) * f_ak13(s_test)) - 1))
assert err_lib < 1e-7

# --- closed potential against the definition, near and far
err_formula = 0.0
for d in (1, 2, 3):
    for tail in ((1.6, 0.0, 0.3), (0.9, 0.7, 0.05), (2.5, -1.0, 1.0)):
        for ar in (12.0, 40.0, 300.0):
            r0 = ar / tail[0]
            _, r, bump, _ = window(r0, tail[0])
            weight = bump * r ** (d - 1)
            mean = np.sum(weight * potential_formula(r, d, tail)) / weight.sum()
            exact = potential_by_definition(f_ak13, r0, d, tail)
            err_formula = max(err_formula, abs(mean - exact))
assert err_formula < 2e-6

# --- limit: extrapolate the definition with v = a + (b ln r + c)/r
extrapolated = {}
for d in (1, 2, 3):
    for tail in ((1.6, 0.0, 0.3), (0.8, 0.0, 0.05), (2.5, 0.5, 1.0)):
        radii = np.array([480.0, 960.0, 1920.0]) / tail[0]
        v = [potential_by_definition(f_ak13, r0, d, tail) for r0 in radii]
        basis = np.column_stack([np.ones(3), np.log(radii) / radii, 1 / radii])
        a = np.linalg.solve(basis, v)[0]
        extrapolated[d, tail[0]] = a
        # the omitted ln(r)/r^2 terms leave an error well below 2e-4
        assert abs(a - plateau(tail[0], d)) < 2e-4


# --- slow approach to the limit for a pure exponential, finite system
def approach_law(r, alpha, n0):
    b = np.log(alpha / (C * n0 ** (1 / 3)))
    brace = (2 * B1 * (1 + b) - 3 * B2
             + 2 * B2 * np.log(1 + b + alpha * r / 3))
    return plateau(alpha) - 3 * brace / (8 * PI * r)


r_far = 1920 / 1.6
v_far = potential_by_definition(f_ak13, r_far, 3, (1.6, 0.0, 0.3))
err_law = abs(v_far - approach_law(r_far, 1.6, 0.3))
assert err_law < 1e-5
assert v_far - plateau(1.6) > 20 * err_law     # approached from above

# --- controls: bounded F gives zero, linear F gives a 1/r tail
tail = (1.6, 0.0, 0.3)
v_pbe = potential_by_definition(f_pbe, 150 / 1.6, 3, tail)
assert abs(v_pbe) < 1e-12
r0 = 300 / 1.6
v_lin = potential_by_definition(lambda s: 1 + 0.5 * s, r0, 3, tail)
_, r, bump, _ = window(r0, 1.6)
mean_inverse_r = np.sum(bump * r) / np.sum(bump * r**2)
assert abs(v_lin + 3 * 0.5 / (4 * PI) * mean_inverse_r) < 1e-7

# --- decay rate and Coulomb prefactor from a radial Schroedinger equation
step, raised = 0.01, 0.1
r = step * np.arange(1, 4001)
well = raised - (1 + np.exp(-r)) / r
level, orbital = eigh_tridiagonal(1 / step**2 + well,
                                  np.full(r.size - 1, -0.5 / step**2),
                                  select="i", select_range=(0, 0))
u = np.abs(orbital[:, 0])
i, k = 999, 50                                   # r = 10 bohr
q_num = -(np.log(u[i + k]) - np.log(u[i - k])) / (k * step) + 2 / r[i]
kappa = np.sqrt(2 * (raised - level[0]))
q_law = 2 * kappa - (2 / kappa - 2) / r[i]
assert abs(q_num - q_law) < 4e-3                 # next term is of order 1/r^2

# --- worked example: atom-like tail
depth = 9.0
alpha = decay_rate(depth)
n0 = 2 * alpha**3 / (8 * PI)                     # two electrons
pure = (alpha, 0.0, n0)
beta = 4 / alpha - 2
coulombic = (alpha, beta, n0)
v_inf = plateau(alpha) * HARTREE
print(f"B1 = {B1:.5f}, B2 = {B2:.5f}")
print(f"plateau/alpha, finite system = {plateau(1.0):.6f} hartree bohr")
print(f"libxc check, max relative error = {err_lib:.1e}")
print(f"potential formula, max error = {err_formula:.1e} hartree")
for d in (3, 2, 1):
    print(f"d={d}, alpha=1.6/bohr: extrapolated {extrapolated[d, 1.6]:.5f}, "
          f"formula {plateau(1.6, d):.5f} hartree")
print(f"approach law error at {r_far:.0f} bohr = {err_law:.1e} hartree")
print(f"there v - plateau = {v_far - plateau(1.6):.5f} hartree")
print(f"PBE control at {150 / 1.6:.1f} bohr = {v_pbe:.1e} hartree")
print(f"linear-F control (B=0.5) at {r0:.1f} bohr = {v_lin:.3e} hartree")
print(f"Schroedinger decay at 10 bohr: {q_num:.4f}, law {q_law:.4f} /bohr")
print(f"ATOM: depth D = {depth:.1f} eV, electrons in tail = 2")
print(f"alpha = {alpha:.4f} /bohr = {alpha / BOHR:.2f} /nm")
print(f"n0 = {n0:.4f} /bohr^3")
print(f"plateau = {v_inf / HARTREE:.5f} hartree = {v_inf:.3f} eV")
print(f"eigenvalue = plateau - D = {v_inf - depth:.3f} eV")
print(f"Coulombic prefactor power beta = {beta:.3f}")
print("r (nm): v pure, v with r^beta, Coulomb tail (eV)")
for r_nm in (0.5, 1.0, 2.0, 5.0, 20.0):
    rb = r_nm / BOHR
    print(f"{r_nm:5.1f}: {potential_formula(rb, 3, pure) * HARTREE:.3f}, "
          f"{potential_formula(rb, 3, coulombic) * HARTREE:.3f}, "
          f"{-HARTREE / rb:.3f}")
scan = np.linspace(0.1, 40.0, 40000)
v_scan = potential_formula(scan / BOHR, 3, pure) * HARTREE
cross = scan[np.argmax(v_scan > v_inf)]
top = np.argmax(v_scan)
print(f"first crossing of plateau at {cross:.3f} nm")
print(f"maximum {v_scan[top]:.3f} eV at {scan[top]:.2f} nm")

# sizes of neglected effects for the atom
r_half = 0.5 / BOHR
depth_d = 17.0
alpha_d = decay_rate(depth_d)
ratio_d = (10 * alpha_d**3 * np.exp(-alpha_d * r_half)
           / (2 * alpha**3 * np.exp(-alpha * r_half)))
n_half = n0 * np.exp(-alpha * r_half)
v_corr = libxc.eval_xc("LDA_C_PW", np.array([n_half]), spin=0, deriv=1)[1][0]
v_corr = float(np.ravel(v_corr)[0]) * HARTREE
shift = plateau(decay_rate(depth + 1)) * HARTREE - v_inf
print(f"d shell (10 electrons, rough depth {depth_d:.0f} eV):")
print(f"  share relative to outer shell at 0.5 nm = {ratio_d:.2e}")
print(f"local correlation potential at 0.5 nm = {v_corr:.3f} eV")
print(f"plateau change for D + 1 eV = {shift:.3f} eV")

# --- worked example: slab and wire
depth_s, n_surface = 5.0, 200.0                  # eV, electrons per nm^3
alpha_s = decay_rate(depth_s)
n0_s = n_surface * BOHR**3
print(f"SURFACE: D = {depth_s:.1f} eV, n0 = {n_surface:.0f} /nm^3")
print(f"alpha = {alpha_s:.4f} /bohr = {alpha_s / BOHR:.2f} /nm")
for d, name in ((1, "slab"), (2, "wire"), (3, "finite")):
    v_d = plateau(alpha_s, d) * HARTREE
    print(f"{name}: plateau {v_d:.3f} eV, eigenvalue {v_d - depth_s:.3f} eV")
print("slab z (nm): v pure, v with trial 1/z prefactor (eV)")
for z_nm in (1.0, 2.0, 5.0):
    zb = z_nm / BOHR
    v_a = potential_formula(zb, 1, (alpha_s, 0.0, n0_s)) * HARTREE
    v_b = potential_formula(zb, 1, (alpha_s, -1.0, n0_s)) * HARTREE
    print(f"{z_nm:5.1f}: {v_a:.3f}, {v_b:.3f}")
print("done: every assertion held")
```

Printed output:

```
B1 = 1.74959, B2 = -1.62613
plateau/alpha, finite system = 0.069614 hartree bohr
libxc check, max relative error = 4.4e-16
potential formula, max error = 9.9e-10 hartree
d=3, alpha=1.6/bohr: extrapolated 0.11138, formula 0.11138 hartree
d=2, alpha=1.6/bohr: extrapolated 0.22276, formula 0.22276 hartree
d=1, alpha=1.6/bohr: extrapolated 0.33415, formula 0.33415 hartree
approach law error at 1200 bohr = 2.9e-07 hartree
there v - plateau = 0.00159 hartree
PBE control at 93.8 bohr = -2.4e-22 hartree
linear-F control (B=0.5) at 187.5 bohr = -6.366e-04 hartree
Schroedinger decay at 10 bohr: 3.2853, law 3.2840 /bohr
ATOM: depth D = 9.0 eV, electrons in tail = 2
alpha = 1.6266 /bohr = 30.74 /nm
n0 = 0.3425 /bohr^3
plateau = 0.11324 hartree = 3.081 eV
eigenvalue = plateau - D = -5.919 eV
Coulombic prefactor power beta = 0.459
r (nm): v pure, v with r^beta, Coulomb tail (eV)
  0.5: 3.066, 2.966, -2.880
  1.0: 3.559, 3.644, -1.440
  2.0: 3.507, 3.590, -0.720
  5.0: 3.352, 3.405, -0.288
 20.0: 3.188, 3.208, -0.072
first crossing of plateau at 0.504 nm
maximum 3.563 eV at 1.12 nm
d shell (10 electrons, rough depth 17 eV):
  share relative to outer shell at 0.5 nm = 4.12e-02
local correlation potential at 0.5 nm = -0.079 eV
plateau change for D + 1 eV = 0.167 eV
SURFACE: D = 5.0 eV, n0 = 200 /nm^3
alpha = 1.2124 /bohr = 22.91 /nm
slab: plateau 6.890 eV, eigenvalue 1.890 eV
wire: plateau 4.593 eV, eigenvalue -0.407 eV
finite: plateau 2.297 eV, eigenvalue -2.703 eV
slab z (nm): v pure, v with trial 1/z prefactor (eV)
  1.0: 6.065, 6.446
  2.0: 6.477, 6.652
  5.0: 6.723, 6.789
done: every assertion held
```
